# No spontaneous excitonic polarization in the Falicov-Kimball model at finite temperature: verification in Python

```python
"""Spinless Falicov-Kimball model: no spontaneous on-site d-f coherence at T > 0.

H = -t sum (d_i^+ d_j + h.c.) + U sum n_d n_f + V sum A_i,
A_i = d_i^+ f_i + f_i^+ d_i,  m = <A_i>.
Result under test: |m| <= |V|/kT for every lattice size, so m -> 0 with V.
With further terms R_i odd in f_i (for example f hopping tf):
m^2 <= -<V A_i + R_i>/kT.
An electric field E supplies V = e x E (x: d-f dipole length, a: cell edge),
and the polarization is P = -e x m / a^3.  Energies are in eV.
"""
from types import SimpleNamespace
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import expit

rng = np.random.default_rng(7)
kB = const.k / const.e


def cluster(L, N):
    """Operators of an L-site ring in the sector with N electrons."""
    lower = sp.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
    sign = sp.diags([1.0, -1.0])
    c = []
    for p in range(2 * L):
        op = sp.identity(1)
        for q in range(2 * L):
            factor = sign if q < p else lower if q == p else sp.identity(2)
            op = sp.kron(op, factor, format="csr")
        c.append(op)
    total = sum((x.T @ x).diagonal() for x in c)
    keep = np.flatnonzero(np.abs(total - N) < 0.5)

    def cut(op):
        return op.tocsr()[keep][:, keep]

    def pair(x, y):
        return cut(x.T @ y + y.T @ x)

    d, f = c[:L], c[L:]
    bonds = [(i, (i + 1) % L) for i in range(L)] if L > 2 else []
    nd = [cut(x.T @ x) for x in d]
    nf = [cut(x.T @ x) for x in f]
    return SimpleNamespace(
        L=L, nd=nd, nf=nf, A=[pair(d[i], f[i]) for i in range(L)],
        hop_d=[pair(d[i], d[j]) for i, j in bonds],
        hop_f=[pair(f[i], f[j]) for i, j in bonds])


def hamiltonian(s, t, U, V, tf=0.0):
    """d hopping -t, f hopping +tf; V is a number or one value per site."""
    fields = np.broadcast_to(V, s.L)
    H = sum(U * s.nd[i] @ s.nf[i] + fields[i] * s.A[i] for i in range(s.L))
    for bd, bf in zip(s.hop_d, s.hop_f):
        H = H - t * bd + tf * bf
    return H.toarray()


def gibbs(H, kT):
    w, v = eigh(H)
    p = np.exp(-(w - w[0]) / kT)
    return (v * (p / p.sum())) @ v.T


def mean(rho, op):
    return float(op.multiply(rho).sum())


# ---- assumed example values; only the cell edge is that of a Sm compound
a_nm, x_nm, t, U, T, field = 0.41, 0.04, 0.4, 1.5, 300.0, 0.1
tf_rough, hyb_rough = 0.005, 0.1
kT = kB * T
V = x_nm * field * 0.1                      # 1 MV/cm = 0.1 V/nm
P0 = 100 * const.e * x_nm * 1e-9 / (a_nm * 1e-9) ** 3   # uC/cm2 at |m| = 1
print(f"cell edge {a_nm} nm, dipole length {x_nm} nm, T {T:.0f} K")
print(f"d hopping {t} eV, U {U} eV, field {field} MV/cm")
print(f"kT = {1e3*kT:.3f} meV, V = e x E = {1e3*V:.3f} meV")
print(f"polarization at |m|=1: {P0:.3f} uC/cm2")

# ---- relative-entropy identity and Pinsker inequality
s3 = cluster(3, 3)
hot, Vbig = 0.3, 0.1
rho = gibbs(hamiltonian(s3, t, U, Vbig), hot)
flip = 1 - 2 * s3.nf[0].diagonal()
rho2 = flip[:, None] * rho * flip[None, :]


def log_matrix(r):
    w, v = eigh(r)
    return (v * np.log(w)) @ v.T


S12 = np.trace(rho @ (log_matrix(rho) - log_matrix(rho2)))
S21 = np.trace(rho2 @ (log_matrix(rho2) - log_matrix(rho)))
m3 = mean(rho, s3.A[0])
dist = np.abs(np.linalg.eigvalsh(rho - rho2)).sum()
assert abs(S12 + S21 + 4 * Vbig * m3 / hot) < 1e-8
assert S12 + S21 >= dist**2 >= 4 * m3**2
assert abs(np.abs(np.linalg.eigvalsh(s3.A[0].toarray())).max() - 1) < 1e-12
print(f"3-ring, kT {hot} eV, V {Vbig} eV: m = {m3:.5f}")
print(f"  entropy sum {S12+S21:.5f}, -4Vm/kT {-4*Vbig*m3/hot:.5f}")
print(f"  trace distance^2 {dist**2:.5f}, 4m^2 {4*m3**2:.5f}")

# ---- both bounds on random disordered rings
s4 = cluster(4, 4)
largest, n_random = 0.0, 300
for trial in range(n_random):
    temp = rng.uniform(0.01, 0.3)
    v0 = 10 ** rng.uniform(-4, -0.5) * rng.choice([-1, 1])
    tf = 0.0 if trial % 2 == 0 else rng.uniform(-0.2, 0.2)
    H = hamiltonian(s4, rng.uniform(0, 0.4), rng.uniform(-1, 3), v0, tf)
    for i in range(4):
        H += (rng.normal(0, 0.1) * s4.nd[i]
              + rng.normal(0, 0.1) * s4.nf[i]
              + rng.normal(0, 0.05) * s4.hop_d[i]).toarray()
    r = gibbs(H, temp)
    m = mean(r, s4.A[0])
    odd = v0 * m + tf * mean(r, s4.hop_f[0] + s4.hop_f[3])
    assert m**2 <= -odd / temp + 1e-11
    if tf == 0.0:
        assert abs(m) <= abs(v0) / temp + 1e-11
        largest = max(largest, abs(m) * temp / abs(v0))
print(f"{n_random} random 4-rings: largest |m|kT/|V| (tf=0) = {largest:.4f}")

# ---- uniform and one-site response: equal only without f hopping
small = 2e-5
one_site = np.array([small, 0, 0, 0])
for tf in (0.0, tf_rough):
    uni = mean(gibbs(hamiltonian(s4, t, U, small, tf), kT), s4.A[0]) / small
    loc = mean(gibbs(hamiltonian(s4, t, U, one_site, tf), kT), s4.A[0]) / small
    print(f"4-ring tf {1e3*tf:.0f} meV: -m/V uniform {-uni:.4f}, "
          f"one-site {-loc:.4f} 1/eV")
    if tf == 0.0:
        assert abs(uni / loc - 1) < 1e-5
    else:
        assert abs(uni / loc - 1) > 1e-3

# ---- neighbour correlations of the coherence, with and without f hopping
for tf in (0.0, tf_rough, -tf_rough):
    r = gibbs(hamiltonian(s4, t, U, 0.0, tf), kT)
    corr = mean(r, s4.A[0] @ s4.A[1])
    assert abs(corr) < 1e-10 if tf == 0 else corr * np.sign(tf) > 1e-3
    print(f"4-ring <A0 A1>, f hopping {1e3*tf:+.0f} meV: {corr + 0.0:.5f}")

# ---- order of limits on one isolated site with one electron
s1 = cluster(1, 1)
tiny = 1e-6
for temp_K in (300.0, 1e-3):
    m = mean(gibbs(hamiltonian(s1, 0, U, tiny), kB * temp_K), s1.A[0])
    assert abs(m + np.tanh(tiny / (kB * temp_K))) < 1e-9
    print(f"isolated site, V 1e-6 eV, T {temp_K:g} K: m = {m:.4e}")


# ---- uniform Hartree-Fock at half filling, chemical potential at band centre
def hf_response(h, eps, temp):
    w = np.sqrt(eps**2 + 4 * h**2)
    occ = expit(-(eps - w) / (2 * temp)) - expit(-(eps + w) / (2 * temp))
    return np.mean(2 * h / w * occ)


def hartree_fock(eps, temp, v0=0.0):
    h = brentq(lambda y: y - v0 - U / 2 * hf_response(y, eps, temp),
               1e-4 + v0, 2 * U, xtol=1e-13)
    return h, -hf_response(h, eps, temp)


# ---- exact rings against the ceiling and against Hartree-Fock
for L in (4, 5, 6):
    s = s4 if L == 4 else cluster(L, L)
    m_exact = mean(gibbs(hamiltonian(s, t, U, V), kT), s.A[0])
    assert abs(m_exact) <= V / kT
    print(f"exact {L}-ring at V: m = {m_exact:.6f}, |m|kT/V = "
          f"{abs(m_exact)*kT/V:.4f}")
ring6 = -2 * t * np.cos(2 * np.pi * np.arange(6) / 6)
m_hf6 = hartree_fock(ring6, kT, V)[1]
assert abs(m_hf6) > V / kT
print(f"uniform Hartree-Fock 6-ring at V: m = {m_hf6:.4f}")
r6 = gibbs(hamiltonian(s, t, U, 0.0), kT)
charge = 4 * mean(r6, s.nf[0] @ s.nf[1]) - 2 * mean(r6, s.nf[0] + s.nf[1]) + 1
coher6 = mean(r6, s.A[0] @ s.A[1])
assert charge < -0.3 and abs(coher6) < 1e-10
print(f"6-ring, V=0: neighbour f-charge correlation {charge:.4f} (range -1..1)")

# ---- site phases in Hartree-Fock: arbitrary at no cost only without f hopping
L = 24
h24, m24 = hartree_fock(-2 * t * np.cos(2 * np.pi * np.arange(L) / L), kT)
phases = rng.uniform(0, 2 * np.pi, L)
ring = np.roll(np.eye(L), 1, axis=0) + np.roll(np.eye(L), -1, axis=0)


def mean_field(phi, tf):
    off = np.diag(h24 * np.exp(1j * phi))
    w, v = eigh(np.block([[-t * ring, off], [off.conj().T, tf * ring]]))
    dens = (v * expit(-w / kT)) @ v.conj().T
    return -kT * np.logaddexp(0, -w / kT).sum() / L, dens


for tf in (0.0, tf_rough):
    om_u, _ = mean_field(np.zeros(L), tf)
    om_r, dens = mean_field(phases, tf)
    print(f"HF 24-ring tf {1e3*tf:.0f} meV: random minus uniform phases "
          f"{1e3*(om_r-om_u) if tf else abs(round(1e3*(om_r-om_u), 9)):.4f}"
          " meV/site")
    if tf == 0.0:
        assert abs(om_r - om_u) < 1e-10
        out = -U * np.diag(dens[:L, L:])
        assert np.allclose(out, h24 * np.exp(1j * phases), atol=1e-8)
        assert np.allclose(np.diag(dens), 0.5, atol=1e-8)
    else:
        assert om_r - om_u > 1e-4
print(f"  |m| per site {abs(m24):.4f}, lattice average with random phases "
      f"{abs(m24*np.exp(1j*phases).mean()):.4f}")


# ---- cubic lattice: the false order and the rigorous ceiling
def cubic_band(n):
    c = np.cos(2 * np.pi * (np.arange(n) + 0.5) / n)
    e = c[:, None, None] + c[None, :, None] + c[None, None, :]
    return -2 * t * e.ravel() + 1e-9


h_a, m_a = hartree_fock(cubic_band(24), kT)
band = cubic_band(36)
h_hf, m_hf = hartree_fock(band, kT)
assert abs(m_hf - m_a) < 1e-3
kTc = brentq(lambda y: U / 2 * np.mean(np.tanh(band / (2 * y)) / band) - 1,
             0.02, 2.0)
assert hartree_fock(band, 0.98 * kTc)[0] > 1e-3
assert hf_response(1e-3, band, 1.02 * kTc) * U / 2 < 1e-3
print(f"cubic uniform HF, zero field: |m| = {abs(m_hf):.4f}, h = {h_hf:.4f} eV")
print(f"  mesh 24 -> 36 shift of |m|: {abs(m_hf)-abs(m_a):.1e}")
print(f"  false P = {P0*abs(m_hf):.3f} uC/cm2, false Tc = {kTc/kB:.0f} K")
cap = V / kT
chi = const.e * (x_nm * 1e-9)**2 / (const.epsilon_0 * (a_nm * 1e-9)**3 * kT)
assert abs(P0 * cap / 100 / (const.epsilon_0 * field * 1e8) / chi - 1) < 1e-9
print(f"ceiling at {field} MV/cm: |m| <= {cap:.5f}, P <= {P0*cap:.4f} uC/cm2")
print(f"exact 6-ring P at that field: {P0*abs(m_exact):.4f} uC/cm2")
print(f"ceiling on excitonic susceptibility: {chi:.2f} (dimensionless)")
print(f"field where linear ceiling V/kT reaches HF |m|: "
      f"{abs(m_hf)*kT/x_nm*10:.2f} MV/cm")

# ---- size of what the model neglects (cubic lattice, six neighbours)
star = np.zeros((7, 7))
star[0, 1:] = star[1:, 0] = 1
levels = np.linalg.eigvalsh(star)
norm6 = levels[levels > 1e-9].sum()
assert abs(norm6 - np.sqrt(6)) < 1e-12
for name, size in (("f hopping", tf_rough), ("intersite hybrid.", hyb_rough)):
    print(f"neglected {name} {1e3*size:.0f} meV: odd-term norm "
          f"{1e3*norm6*size:.1f} meV, m^2 limit {norm6*size/kT:.3f}")
print(f"  f hopping alone: |m| fixed at cubic HF value excluded above "
      f"{norm6*tf_rough/m_hf**2/kB:.0f} K")
J = const.e * (x_nm*1e-9)**2 / (4*np.pi*const.epsilon_0*(a_nm*1e-9)**3)
print(f"neglected dipole pair energy {1e3*J:.1f} meV, "
      f"Lorentz-field energy {1e3*4*np.pi/3*J:.1f} meV")
drop = field * 0.1 * a_nm
print(f"potential drop per cell {1e3*drop:.2f} meV")
print(f"tunnelling exponent across charge-order gap U (linearized bands): "
      f"{2*np.pi*(U/2)**2/(4*t*drop):.0f}")
print("tests ok")
```

Running it gives:

```
cell edge 0.41 nm, dipole length 0.04 nm, T 300 K
d hopping 0.4 eV, U 1.5 eV, field 0.1 MV/cm
kT = 25.852 meV, V = e x E = 0.400 meV
polarization at |m|=1: 9.299 uC/cm2
3-ring, kT 0.3 eV, V 0.1 eV: m = -0.28583
  entropy sum 0.38110, -4Vm/kT 0.38110
  trace distance^2 0.35525, 4m^2 0.32678
300 random 4-rings: largest |m|kT/|V| (tf=0) = 0.9986
4-ring tf 0 meV: -m/V uniform 13.4744, one-site 13.4744 1/eV
4-ring tf 5 meV: -m/V uniform 14.1969, one-site 13.4769 1/eV
4-ring <A0 A1>, f hopping +0 meV: 0.00000
4-ring <A0 A1>, f hopping +5 meV: 0.02457
4-ring <A0 A1>, f hopping -5 meV: -0.02457
isolated site, V 1e-6 eV, T 300 K: m = -3.8682e-05
isolated site, V 1e-6 eV, T 0.001 K: m = -1.0000e+00
exact 4-ring at V: m = -0.005390, |m|kT/V = 0.3483
exact 5-ring at V: m = -0.007830, |m|kT/V = 0.5061
exact 6-ring at V: m = -0.004523, |m|kT/V = 0.2923
uniform Hartree-Fock 6-ring at V: m = -0.9301
6-ring, V=0: neighbour f-charge correlation -0.9717 (range -1..1)
HF 24-ring tf 0 meV: random minus uniform phases 0.0000 meV/site
HF 24-ring tf 5 meV: random minus uniform phases 1.1178 meV/site
  |m| per site 0.9302, lattice average with random phases 0.1274
cubic uniform HF, zero field: |m| = 0.8353, h = 0.6265 eV
  mesh 24 -> 36 shift of |m|: 4.3e-15
  false P = 7.768 uC/cm2, false Tc = 2667 K
ceiling at 0.1 MV/cm: |m| <= 0.01547, P <= 0.1439 uC/cm2
exact 6-ring P at that field: 0.0421 uC/cm2
ceiling on excitonic susceptibility: 16.25 (dimensionless)
field where linear ceiling V/kT reaches HF |m|: 5.40 MV/cm
neglected f hopping 5 meV: odd-term norm 12.2 meV, m^2 limit 0.474
neglected intersite hybrid. 100 meV: odd-term norm 244.9 meV, m^2 limit 9.475
  f hopping alone: |m| fixed at cubic HF value excluded above 204 K
neglected dipole pair energy 33.4 meV, Lorentz-field energy 140.0 meV
potential drop per cell 4.10 meV
tunnelling exponent across charge-order gap U (linearized bands): 539
tests ok
```
